# Whitney's bound on thermoelectric power and the optimal boxcar filter: verification in Python

```python
"""Quantum bound on thermoelectric power and the optimal boxcar filter.

Result under test, for a two-terminal Landauer conductor with transmission
0 <= tau(E) <= N (here N = 1):
  P <= C k^2 (Th - Tc)^2 / h,  C = max over x of x ln(1 + exp(-x)),
and at given P the efficiency P/J is greatest for tau = 1 on E0 < E < E1.

E: energy from the hot chemical potential; U: cold minus hot chemical potential
P: electrical power output; J: heat current leaving the hot reservoir
Scaled units: energies in k Th, powers and heat currents in (k Th)^2 / h
t = Tc/Th; x = E0/(k Th), and U = (1 - t) x in scaled units
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, linprog, minimize_scalar
from scipy.special import expit

NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)
FAR = 40.0  # energy distance beyond which occupations are negligible


def occupation_gap(E, U, t):
    """Hot minus cold Fermi function."""
    return expit(-E) - expit(-(E - U) / t)


def box_currents(low, high, U, t):
    """Power and heat current for unit transmission between two energies."""
    half = 0.5 * (high - low)
    E = low + half * (NODES + 1.0)
    flow = half * WEIGHTS * occupation_gap(E, U, t)
    return U * flow.sum(), (E * flow).sum()


def power_shape(x):
    return x * np.log1p(np.exp(-x))


# Stationary point of the power and the resulting coefficient
x_max = brentq(lambda x: np.log1p(np.exp(-x)) - x * expit(-x), 0.1, 5.0)
C = power_shape(x_max)


def boxcar_heat(x, P, t):
    """Heat and upper edge of the box that delivers power P at bias x."""
    U = (1 - t) * x
    high = brentq(lambda b: box_currents(x, b, U, t)[0] - P,
                  x, x + FAR, xtol=1e-14, rtol=1e-15)
    return box_currents(x, high, U, t)[1], high


def step_heat(x, P, t):
    """Heat and threshold of the step filter that delivers P at bias x."""
    U = (1 - t) * x
    low = brentq(lambda a: box_currents(a, x + FAR, U, t)[0] - P,
                 x, x + FAR - 1, xtol=1e-14, rtol=1e-15)
    return box_currents(low, x + FAR, U, t)[1], low


def optimize_bias(fraction, t, heat_function):
    """Least heat over all biases at a given fraction of maximum power."""
    P = fraction * C * (1 - t) ** 2
    x_low = brentq(lambda x: power_shape(x) - fraction * C, 1e-12, x_max)
    x_high = brentq(lambda x: power_shape(x) - fraction * C, x_max, 60.0)
    grid = np.linspace(x_low, x_high, 62)
    heats = [heat_function(x, P, t)[0] for x in grid[1:-1]]
    k = int(np.argmin(heats)) + 1
    found = minimize_scalar(lambda x: heat_function(x, P, t)[0],
                            bounds=(grid[k - 1], grid[k + 1]),
                            method="bounded", options={"xatol": 1e-10})
    heat, edge = heat_function(found.x, P, t)
    return {"x": found.x, "U": (1 - t) * found.x, "P": P, "J": heat,
            "edge": edge, "eta": P / heat}


# --- Test: best transmission chosen cell by cell, several temperature ratios
width = 0.02
cells = np.arange(-14 + width / 2, 14, width)
numeric_C = {}
for ratio in (0.2, 0.5, 0.9):
    for x in (-2.0, 0.5, 1.2, 3.0):
        U = (1 - ratio) * x
        best = np.clip(U * occupation_gap(cells, U, ratio), 0, None).sum() * width
        assert abs(best / ((1 - ratio) ** 2 * power_shape(abs(x))) - 1) < 3e-3
    scan = []
    for x in np.linspace(-5, 5, 1001):
        U = (1 - ratio) * x
        gain = np.clip(U * occupation_gap(cells, U, ratio), 0, None)
        scan.append(gain.sum() * width)
    numeric_C[ratio] = max(scan) / (1 - ratio) ** 2
    assert abs(numeric_C[ratio] / C - 1) < 3e-3  # cell-width error

# --- Worked example: maximum power, integrated directly in SI units
T_hot, T_cold = 600.0, 300.0
t = T_cold / T_hot
carnot = 1 - t
kB, h, e = const.k, const.h, const.e
meV = kB * T_hot / e * 1e3
nW = (kB * T_hot) ** 2 / h * 1e9
P_max_nW = C * kB**2 * (T_hot - T_cold) ** 2 / h * 1e9
U_joule = x_max * kB * (T_hot - T_cold)


def gap_joule(E):
    return expit(-E / (kB * T_hot)) - expit(-(E - U_joule) / (kB * T_cold))


crossing = brentq(lambda y: gap_joule(y * kB * T_hot), 0.1, 5.0)
assert abs(crossing * kB * T_hot - U_joule / carnot) < 1e-9 * U_joule
particle = quad(lambda y: gap_joule(y * kB * T_hot), crossing, 45,
                epsabs=1e-13)[0] * kB * T_hot / h
heat_watt = quad(lambda y: y * gap_joule(y * kB * T_hot), crossing, 45,
                 epsabs=1e-13)[0] * (kB * T_hot) ** 2 / h
assert abs(U_joule * particle * 1e9 / P_max_nW - 1) < 1e-8

# --- Test: closed form of the efficiency at maximum power
dilog = float(-mp.polylog(2, -mp.exp(-x_max)).real)
dilog_ratio = dilog / C
eta_at_max = carnot / (1 + (1 + t) * dilog_ratio)
assert abs(eta_at_max - U_joule * particle / heat_watt) < 1e-8

# --- Optimal boxcars, with finite-difference test of the upper-edge condition
fractions = (0.01, 0.10, 0.25, 0.50, 0.75, 0.95)
optimal = {p: optimize_bias(p, t, boxcar_heat) for p in fractions}
edge_error = 0.0
for p, r in optimal.items():
    step = 1e-4
    plus = box_currents(r["x"], r["edge"], r["U"] + step, t)
    minus = box_currents(r["x"], r["edge"], r["U"] - step, t)
    predicted = r["U"] * (plus[1] - minus[1]) / (plus[0] - minus[0])
    edge_error = max(edge_error, abs(predicted / r["edge"] - 1))
assert edge_error < 1e-3
etas = [optimal[p]["eta"] for p in fractions] + [eta_at_max]
assert carnot > etas[0] and all(a > b for a, b in zip(etas, etas[1:]))


# --- Test: linear program over arbitrary transmissions at fixed power
def program_least_heat(x, P):
    U = (1 - t) * x
    gap = occupation_gap(cells, U, t)
    return linprog(cells * gap, A_eq=[U * gap * width / P], b_eq=[1.0],
                   bounds=(0, 1), method="highs")


half_power = optimal[0.50]
lp = program_least_heat(half_power["x"], half_power["P"])
assert lp.status == 0
lp_heat = lp.fun * width
assert abs(lp_heat / half_power["J"] - 1) < 1e-3
inside = (cells > half_power["x"] + 0.03) & (cells < half_power["edge"] - 0.03)
outside = (cells < half_power["x"] - 0.03) | (cells > half_power["edge"] + 0.03)
outside &= np.abs(cells) < 10
assert lp.x[inside].min() > 0.999 and lp.x[outside].max() < 0.001

lp_scan = []
for x in np.linspace(-4, 4, 34):
    trial = program_least_heat(x, half_power["P"])
    if trial.status == 0:
        lp_scan.append((x, trial.fun * width))
scan_heats = np.array([item[1] for item in lp_scan])
assert min(item[0] for item in lp_scan) < 0 < max(item[0] for item in lp_scan)
assert scan_heats.min() > half_power["J"] * (1 - 1e-3)
assert scan_heats.min() < half_power["J"] * 1.02  # coarse bias grid

# --- Best step filter at the same half power
best_step = optimize_bias(0.50, t, step_heat)
assert best_step["eta"] < half_power["eta"]

# --- Test: low-power law against the full optimization
x_small = brentq(lambda x: np.tanh(x / 2) - 3 / x, 2.0, 5.0)
slope_factor = x_small**3 * expit(x_small) * expit(-x_small)
loss_coefficient = (2 / 3) * np.sqrt(2 * C / slope_factor)
measured_loss = {}
for p, tolerance in ((1e-4, 0.02), (1e-6, 0.003)):
    r = optimize_bias(p, t, boxcar_heat)
    measured_loss[p] = (1 - r["eta"] / carnot) / np.sqrt(t * p)
    assert abs(measured_loss[p] / loss_coefficient - 1) < tolerance
assert abs(r["x"] - x_small) < 0.03

# --- Report
print(f"x at maximum power = {x_max:.5f} (dimensionless)")
print(f"C = {C:.5f}; C/pi^2 = {C / np.pi**2:.5f} (dimensionless)")
for ratio, value in numeric_C.items():
    print(f"cell-by-cell C at Tc/Th = {ratio:.1f}: {value:.5f}")
print(f"T_hot = {T_hot:.0f} K, T_cold = {T_cold:.0f} K, channels N = 1")
print(f"k T_hot = {meV:.3f} meV, Carnot efficiency = {carnot:.4f}")
print(f"k^2 DeltaT^2/h = {P_max_nW / C:.4f} nW")
print(f"P_max = {P_max_nW:.4f} nW = {P_max_nW * 1e-9:.4e} W")
print(f"at P_max: U = {U_joule / e * 1e3:.3f} meV, E0 = {x_max * meV:.3f} meV")
print(f"at P_max: electric current = {particle * e * 1e9:.3f} nA")
print(f"at P_max: heat current J = {heat_watt * 1e9:.4f} nW")
print(f"dilogarithm D2 = {dilog:.5f}, D2/(x L) = {dilog_ratio:.5f}")
print(f"efficiency at P_max = {eta_at_max:.5f}")
print(f"efficiency at P_max / Carnot = {eta_at_max / carnot:.5f}")
print("Optimal boxcars: P/Pmax; P, J in nW; U, E0, E1 in meV; eta; eta/Carnot")
for p, r in optimal.items():
    print(f"{p:.2f}; {r['P'] * nW:.4f}, {r['J'] * nW:.4f}; "
          f"{r['U'] * meV:.2f}, {r['x'] * meV:.2f}, {r['edge'] * meV:.2f}; "
          f"{r['eta']:.4f}; {r['eta'] / carnot:.4f}")
print(f"largest relative error of E1 condition = {edge_error:.1e}")
print(f"half power, linear program: J = {lp_heat * nW:.4f} nW")
print(f"half power, least J over program bias scan = "
      f"{scan_heats.min() * nW:.4f} nW")
print(f"half power, best step: U = {best_step['U'] * meV:.2f} meV, "
      f"threshold = {best_step['edge'] * meV:.2f} meV")
print(f"half power, best step: J = {best_step['J'] * nW:.4f} nW, "
      f"eta = {best_step['eta']:.4f}")
print(f"low power: x = {x_small:.5f}, x^3 f(1-f) = {slope_factor:.5f}")
print(f"low power: loss coefficient = {loss_coefficient:.5f}")
for p, value in measured_loss.items():
    print(f"full optimization at P/Pmax = {p:.0e}: coefficient = {value:.5f}")
print("success")
```

It prints:

```
x at maximum power = 1.14455 (dimensionless)
C = 0.31635; C/pi^2 = 0.03205 (dimensionless)
cell-by-cell C at Tc/Th = 0.2: 0.31636
cell-by-cell C at Tc/Th = 0.5: 0.31635
cell-by-cell C at Tc/Th = 0.9: 0.31634
T_hot = 600 K, T_cold = 300 K, channels N = 1
k T_hot = 51.704 meV, Carnot efficiency = 0.5000
k^2 DeltaT^2/h = 25.8913 nW
P_max = 8.1906 nW = 8.1906e-09 W
at P_max: U = 29.589 meV, E0 = 59.178 meV
at P_max: electric current = 276.813 nA
at P_max: heat current J = 39.3787 nW
dilogarithm D2 = 0.29608, D2/(x L) = 0.93593
efficiency at P_max = 0.20800
efficiency at P_max / Carnot = 0.41599
Optimal boxcars: P/Pmax; P, J in nW; U, E0, E1 in meV; eta; eta/Carnot
0.01; 0.0819, 0.1697; 80.64, 161.27, 170.12; 0.4827; 0.9654
0.10; 0.8191, 1.8526; 73.38, 146.76, 177.83; 0.4421; 0.8842
0.25; 2.0477, 5.0804; 66.69, 133.38, 188.78; 0.4031; 0.8061
0.50; 4.0953, 11.6643; 57.99, 115.99, 211.89; 0.3511; 0.7022
0.75; 6.1430, 20.4808; 49.28, 98.56, 254.68; 0.2999; 0.5999
0.95; 7.7811, 31.6251; 38.83, 77.67, 395.35; 0.2460; 0.4921
largest relative error of E1 condition = 4.4e-08
half power, linear program: J = 11.6642 nW
half power, least J over program bias scan = 11.6685 nW
half power, best step: U = 74.22 meV, threshold = 148.46 meV
half power, best step: J = 12.5291 nW, eta = 0.3269
low power: x = 3.24364, x^3 f(1-f) = 1.23354
low power: loss coefficient = 0.47745
full optimization at P/Pmax = 1e-04: coefficient = 0.47856
full optimization at P/Pmax = 1e-06: coefficient = 0.47756
success
```
